# Silicon displacement threshold from the onset energy of electron damage: a numerical check

```python
"""
Result under test: an electron of kinetic energy E can give a resting atom at most
    T_max = 2 M p^2 / ((M+1)^2 + 2 M E/c^2),   p^2 = 2E + E^2/c^2   (atomic units),
which is close to (4E/M)(1 + E/(2c^2)). A damage onset at 145 keV in silicon then
means a displacement threshold of 12.9 eV; nonrelativistic kinematics gives 11.3 eV.
Symbols: M atom mass in electron masses, c speed of light, p electron momentum,
T recoil energy, phi angle between recoil and beam, theta centre-of-mass angle.
Independent road: Lorentz boosts and numerical solution of the conservation laws.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad

mp.mp.dps = 50
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
light_speed = 1 / const.fine_structure
mass_unit = const.atomic_mass / const.m_e
boltzmann_eV = const.k / const.e

# Inputs
onset_keV = 145.0
silicon_mass_u = 28.085          # mean atomic mass of natural silicon
light_isotope_u = 27.977         # silicon-28
nuclear_charge = 14
temperature_K = 300.0
debye_K = 645.0                  # rough value
easy_angle_deg = 20.0            # assumed easy direction
reading_error_keV = 5.0          # assumed error of the onset
layer_nm = 1000.0                # assumed layer thickness
stopping_eV_nm = 0.6             # rough electronic stopping power

E = onset_keV * 1000 / hartree_eV
M = silicon_mass_u * mass_unit
c = light_speed


def max_transfer(energy, mass):
    p2 = 2 * energy + energy**2 / c**2
    return 2 * mass * p2 / ((mass + 1)**2 + 2 * mass * energy / c**2)


def angle_transfer(energy, mass, phi):
    p2cos2 = (2 * energy + energy**2 / c**2) * np.cos(phi)**2
    return 2 * mass * p2cos2 / ((mass + 1 + energy / c**2)**2 - p2cos2 / c**2)


def boosted_collision(energy, mass, theta, speed):
    """Recoil energy and lab angle: boost to centre of mass, rotate, boost back."""
    energy, mass, theta, speed = map(mp.mpf, (energy, mass, theta, speed))
    p = mp.sqrt(energy**2 / speed**2 + 2 * energy)
    total = energy + speed**2 + mass * speed**2
    frame_v = p * speed**2 / total
    gamma = 1 / mp.sqrt(1 - frame_v**2 / speed**2)
    cm_p, cm_energy = gamma * mass * frame_v, gamma * mass * speed**2
    along, across = -cm_p * mp.cos(theta), cm_p * mp.sin(theta)
    lab_along = gamma * (along + frame_v * cm_energy / speed**2)
    recoil = gamma * (cm_energy + frame_v * along) - mass * speed**2
    return float(recoil), float(mp.atan2(across, lab_along))


def head_on_final_energy(energy, mass, start_p):
    """Final atom energy for a collision on a line with an atom of momentum start_p."""
    speed = mp.mpf(c)

    def kinetic(q, m):
        return mp.sqrt(q**2 * speed**2 + m**2 * speed**4) - m * speed**2

    energy, mass, start_p = map(mp.mpf, (energy, mass, start_p))
    p = mp.sqrt(energy**2 / speed**2 + 2 * energy)

    def imbalance(q):
        return (energy + kinetic(start_p, mass)
                - kinetic(p + start_p - q, mp.mpf(1)) - kinetic(q, mass))

    q = mp.findroot(imbalance, (start_p + 1.99 * p, start_p + 2.01 * p))
    return float(kinetic(q, mass))


# Maximum transfer and its angular dependence
T = max_transfer(E, M)
scan = [boosted_collision(E, M, th, c) for th in np.linspace(0.1, np.pi, 40)]
recoils = np.array([item[0] for item in scan])
assert np.argmax(recoils) == len(recoils) - 1
assert abs(recoils[-1] / T - 1) < 1e-10
for recoil, phi in scan:
    assert abs(angle_transfer(E, M, phi) / recoil - 1) < 1e-9
assert abs(head_on_final_energy(E, M, 0.0) / T - 1) < 1e-10

# Heavy-atom form: neglected terms are of relative order 2/M, about 5e-5
factor = 1 + E / (2 * c**2)
T_heavy = 4 * E / M * factor
assert abs(T_heavy / recoils[-1] - 1) < 1e-4

# Nonrelativistic formula against the same collision with a huge light speed
T_nonrel = 4 * M * E / (M + 1)**2
assert abs(boosted_collision(E, M, np.pi, 1e10)[0] / T_nonrel - 1) < 1e-10
# Slow recoil: relativistic electron momentum alone accounts for the difference
p = np.sqrt(2 * E + E**2 / c**2)
assert abs((2 * p)**2 / (2 * M) / recoils[-1] - 1) < 1e-4

# Inverse relation against a root search on the boosted collision
E_inverse = c**2 * (np.sqrt(1 + M * T / (2 * c**2)) - 1)
low, high = 0.5 * E, 2 * E
for _ in range(50):
    middle = (low + high) / 2
    if boosted_collision(middle, M, np.pi, c)[0] < T:
        low = middle
    else:
        high = middle
assert abs(E_inverse / low - 1) < 1e-4
E_nonrel_onset = T * (M + 1)**2 / (4 * M)

# Slope against a finite difference of the boosted collision
slope = 4 / M * (1 + E / c**2)
step = 1e-3 * E
difference = (boosted_collision(E + step, M, np.pi, c)[0]
              - boosted_collision(E - step, M, np.pi, c)[0]) / (2 * step)
assert abs(slope / difference - 1) < 2e-4


# Mean kinetic energy along one axis in the Debye model, in eV
def axis_energy(temp):
    def integrand(s):                 # s = frequency / Debye frequency
        x = s * debye_K / temp
        return 3 * s**2 * (x / 2) / np.tanh(x / 2)
    return 0.5 * boltzmann_eV * temp * quad(integrand, 1e-9, 1)[0]


eps_warm, eps_cold = axis_energy(temperature_K), axis_energy(1.0)
ratio = debye_K / temperature_K
series = 0.5 * boltzmann_eV * temperature_K * (1 + ratio**2 / 20 - ratio**4 / 1680)
assert abs(eps_warm / series - 1) < 3e-3      # next series term is about 1e-3
assert abs(eps_cold / (3 * boltzmann_eV * debye_K / 16) - 1) < 1e-4

T_eV = T * hartree_eV
T_nonrel_eV = T_nonrel * hartree_eV
forward = (np.sqrt(T_eV) + np.sqrt(eps_warm))**2
backward = (np.sqrt(T_eV) - np.sqrt(eps_warm))**2
forward_cold = (np.sqrt(T_eV) + np.sqrt(eps_cold))**2
for sign, eps, formula in ((1, eps_warm, forward), (-1, eps_warm, backward),
                           (1, eps_cold, forward_cold)):
    start_p = sign * np.sqrt(2 * M * eps / hartree_eV)
    solved = head_on_final_energy(E, M, start_p) * hartree_eV
    assert abs(solved / formula - 1) < 1e-4

# Other neglected effects
T_easy = angle_transfer(E, M, np.radians(easy_angle_deg)) * hartree_eV
assert abs(T_easy / (T_eV * np.cos(np.radians(easy_angle_deg))**2) - 1) < 1e-4
reading_shift = slope * reading_error_keV * 1000
loss_keV = stopping_eV_nm * layer_nm / 1000
loss_shift = slope * loss_keV * 1000
T_isotope = max_transfer(E, light_isotope_u * mass_unit) * hartree_eV
T_nucleus = max_transfer(E, M - nuclear_charge) * hartree_eV

# The two numbers claimed
assert abs(T_eV - 12.9) < 0.05
assert abs(T_nonrel_eV - 11.3) < 0.05

print(f"Onset energy E: {onset_keV:.1f} keV")
print(f"Onset energy E: {E:.2f} hartree")
print(f"Silicon mean atomic mass: {silicon_mass_u:.3f} u")
print(f"Silicon mass M: {M:.1f} electron masses")
print(f"Speed of light c: {c:.4f} atomic units")
print(f"Electron rest energy c^2: {c**2 * hartree_eV / 1000:.3f} keV")
print(f"Hartree energy: {hartree_eV:.5f} eV")
print(f"Electron momentum p: {p:.3f} atomic units")
print(f"Nonrelativistic momentum: {np.sqrt(2 * E):.3f} atomic units")
print(f"Factor 1+E/(2c^2): {factor:.5f} (no unit)")
print(f"Threshold, full formula: {T_eV:.4f} eV")
print(f"Threshold, full formula: {T:.5f} hartree")
print(f"Threshold, heavy-atom form: {T_heavy * hartree_eV:.4f} eV")
print(f"Threshold by Lorentz boosts: {recoils[-1] * hartree_eV:.4f} eV")
print(f"Threshold, nonrelativistic: {T_nonrel_eV:.4f} eV")
print(f"Relativistic minus nonrelativistic: {T_eV - T_nonrel_eV:.3f} eV")
print(f"Shortfall of nonrelativistic: {100 * (1 - T_nonrel / T):.2f} percent")
print(f"Onset from inverse relation: {E_inverse * hartree_eV / 1000:.2f} keV")
print(f"Nonrel. onset, same threshold: {E_nonrel_onset * hartree_eV / 1000:.2f} keV")
print(f"Slope dT/dE: {slope * 1000:.4f} eV per keV")
print(f"Temperature: {temperature_K:.0f} K")
print(f"Debye temperature (rough): {debye_K:.0f} K")
print(f"Mean axis kinetic energy, warm: {eps_warm:.4f} eV")
print(f"Mean axis kinetic energy, 1 K: {eps_cold:.4f} eV")
print(f"Final energy, atom moving forward: {forward:.2f} eV")
print(f"Final energy, atom moving backward: {backward:.2f} eV")
print(f"Shift, forward atom, warm: {forward - T_eV:.2f} eV")
print(f"Shift, backward atom, warm: {backward - T_eV:.2f} eV")
print(f"Shift, forward atom, 1 K: {forward_cold - T_eV:.2f} eV")
print(f"Assumed easy direction: {easy_angle_deg:.0f} degrees")
print(f"Recoil energy in that direction: {T_easy:.2f} eV")
print(f"Assumed onset reading error: {reading_error_keV:.1f} keV")
print(f"Threshold error from reading: {reading_shift:.2f} eV")
print(f"Assumed layer thickness: {layer_nm:.0f} nm")
print(f"Stopping power (rough): {stopping_eV_nm:.1f} eV/nm")
print(f"Beam energy loss in layer: {loss_keV:.2f} keV")
print(f"Drop of T_max across layer: {loss_shift:.3f} eV")
print(f"Silicon-28 mass: {light_isotope_u:.3f} u")
print(f"Threshold with silicon-28 mass: {T_isotope:.3f} eV")
print(f"Threshold with bare-nucleus mass: {T_nucleus:.4f} eV")
print("verified")
```

Running it gives:

```
Onset energy E: 145.0 keV
Onset energy E: 5328.65 hartree
Silicon mean atomic mass: 28.085 u
Silicon mass M: 51195.8 electron masses
Speed of light c: 137.0360 atomic units
Electron rest energy c^2: 510.999 keV
Hartree energy: 27.21139 eV
Electron momentum p: 110.315 atomic units
Nonrelativistic momentum: 103.234 atomic units
Factor 1+E/(2c^2): 1.14188 (no unit)
Threshold, full formula: 12.9358 eV
Threshold, full formula: 0.47538 hartree
Threshold, heavy-atom form: 12.9364 eV
Threshold by Lorentz boosts: 12.9358 eV
Threshold, nonrelativistic: 11.3286 eV
Relativistic minus nonrelativistic: 1.607 eV
Shortfall of nonrelativistic: 12.42 percent
Onset from inverse relation: 144.99 keV
Nonrel. onset, same threshold: 165.57 keV
Slope dT/dE: 0.1003 eV per keV
Temperature: 300 K
Debye temperature (rough): 645 K
Mean axis kinetic energy, warm: 0.0158 eV
Mean axis kinetic energy, 1 K: 0.0104 eV
Final energy, atom moving forward: 13.85 eV
Final energy, atom moving backward: 12.05 eV
Shift, forward atom, warm: 0.92 eV
Shift, backward atom, warm: -0.89 eV
Shift, forward atom, 1 K: 0.74 eV
Assumed easy direction: 20 degrees
Recoil energy in that direction: 11.42 eV
Assumed onset reading error: 5.0 keV
Threshold error from reading: 0.50 eV
Assumed layer thickness: 1000 nm
Stopping power (rough): 0.6 eV/nm
Beam energy loss in layer: 0.60 keV
Drop of T_max across layer: 0.060 eV
Silicon-28 mass: 27.977 u
Threshold with silicon-28 mass: 12.986 eV
Threshold with bare-nucleus mass: 12.9393 eV
verified
```
